# Twofold Tunneling Anisotropy from Linear Rashba and Dresselhaus Coupling: a program that tests the result

```python
# Result under test: for a ferromagnet / barrier / normal-metal junction with
# Rashba (alpha) and linear Dresselhaus (beta) coupling in the barrier,
#   G(phi) = G0 + G2 sin(2 phi) + ..., with G2 proportional to alpha*beta
# at leading order, and its coefficient for a thick barrier:
#   G2 = -(e^2/h) alpha beta b^2 Int k^3 C(k) dk/(2 pi),
#   C = (8 nu^2 f/kappa^2) Re[i ell/D0^2 - (vbar + i kappa)/D0^3].
# phi: magnetization angle from [100]; k: in-plane wavevector (1/nm);
# b = 2 m_b/hbar^2; kappa: decay constant; v: lead wavevector * m_b/m_lead;
# vbar, nu: half sum and half difference of the two ferromagnet v values.
# Lengths are in nm and energies in eV. The independent road is a numerical
# propagation of the spinor wave equation, including all reflections.
import numpy as np
from scipy.constants import hbar, m_e, e, h, k as k_B, epsilon_0

mass = 0.05
height = 0.3
thickness = 8.0
alpha = 0.005
gamma = 0.03
k_up, k_down, k_right = 10.0, 4.0, 12.0
field_MV_cm = 0.2
gap = 1.0
eps_r = 13.0
temperature = 77.0
b = mass / (hbar**2 / (2 * m_e * e) * 1e18)
beta = gamma * b * height
quantum = e**2 / h * 1e6      # converts an integral in 1/nm^2 to S/um^2

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
PHIS = 2 * np.pi * (np.arange(16) + 0.3) / 16


def lead_speeds(k):
    return [mass * np.sqrt(kf**2 - k**2) for kf in (k_up, k_down, k_right)]


def batched_expm(matrix):
    # Taylor series on a scaled matrix, followed by repeated squaring
    small = matrix / 2**9
    term = np.broadcast_to(np.eye(4, dtype=complex), matrix.shape).copy()
    total = term.copy()
    for order in range(1, 15):
        term = term @ small / order
        total = total + term
    for _ in range(9):
        total = total @ total
    return total


def solve(d, V, a, bt, g=0.0, sz=1.0, drop=0.0, slices=1, rashba_mask=None):
    """Numerical transmission T[phi, k, theta] and the k grid with weights.
    g switches on the full cubic Dresselhaus term (then bt should be 0);
    sz scales its sigma_z k_z (kx^2 - ky^2) piece;
    drop tilts the barrier, higher at the ferromagnet for drop > 0."""
    k_max = 7 * np.sqrt(np.sqrt(b * V) / d)
    x, wt = np.polynomial.legendre.leggauss(28)
    k = k_max * (x + 1) / 2
    wt = wt * k_max / 2
    theta = 2 * np.pi * np.arange(16) / 16
    kk = k[:, None] + 0 * theta
    kx = (k[:, None] * np.cos(theta))[..., None, None]
    ky = (k[:, None] * np.sin(theta))[..., None, None]
    rashba = ky * SX - kx * SY
    dressel = kx * SX - ky * SY
    cubic = kx * ky**2 * SX - ky * kx**2 * SY
    inv_m = np.linalg.inv(I2 - b * g * dressel)
    hz = sz * b * g * (kx**2 - ky**2) * SZ
    v_up, v_dn, v_r = [v[..., None, None] for v in lead_speeds(kk)]
    state = np.concatenate([I2 + 0 * v_r, 1j * v_r * I2], axis=-2)
    for j in range(slices):
        pos = 1 - (j + 0.5) / slices
        a_here = a if rashba_mask is None else a * rashba_mask[j]
        W = (b * (V + drop * (0.5 - pos)) + kx**2 + ky**2) * I2
        W = W + b * a_here * rashba + b * bt * dressel + b * g * cubic
        A = np.zeros(kk.shape + (4, 4), dtype=complex)
        A[..., :2, :2] = -0.5j * inv_m @ hz
        A[..., :2, 2:] = inv_m
        A[..., 2:, :2] = W - 0.25 * hz @ inv_m @ hz
        A[..., 2:, 2:] = -0.5j * hz @ inv_m
        state = batched_expm(-A * d / slices) @ state
    psi, flux = state[..., :2, :], state[..., 2:, :]
    result = []
    for phi in PHIS:
        ns = np.cos(phi) * SX + np.sin(phi) * SY
        K_inv = (I2 + ns) / (2 * v_up) + (I2 - ns) / (2 * v_dn)
        t = np.linalg.inv(0.5 * (psi - 1j * K_inv @ flux))
        tt = t @ K_inv @ np.conj(np.swapaxes(t, -1, -2))
        result.append(v_r[..., 0, 0] * np.trace(tt, axis1=-2, axis2=-1).real)
    return np.array(result), k, wt, theta


def harmonics(*args, **kwargs):
    """Mean conductance (S/um^2) and harmonics divided by that mean."""
    T, k, wt, _ = solve(*args, **kwargs)
    G = quantum * (T.mean(axis=2) @ (wt * k)) / (2 * np.pi)
    mean = G.mean()
    out = {"mean": mean}
    for m in (1, 2, 3, 4):
        out["s%d" % m] = 2 * np.mean(G * np.sin(m * PHIS)) / mean
        out["c%d" % m] = 2 * np.mean(G * np.cos(m * PHIS)) / mean
    return out


def f_factor(q, v_r, d):
    return 4 * v_r * q**2 * np.exp(-2 * q * d) / (q**2 + v_r**2)


def closed_transmission(k, theta, d, V, a, bt):
    kx, ky = k[:, None] * np.cos(theta), k[:, None] * np.sin(theta)
    ux, uy = b * (a * ky + bt * kx), -b * (a * kx + bt * ky)
    u = np.hypot(ux, uy)
    v_up, v_dn, v_r = lead_speeds(k[:, None])
    vbar, nu = (v_up + v_dn) / 2, (v_up - v_dn) / 2
    qp = np.sqrt(b * V + k[:, None]**2 + u)
    qm = np.sqrt(b * V + k[:, None]**2 - u)
    out = []
    for phi in PHIS:
        c = (np.cos(phi) * ux + np.sin(phi) * uy) / u
        D = v_up * v_dn - qp * qm
        D = D + 1j * (vbar * (qp + qm) - nu * c * (qp - qm))
        num = f_factor(qp, v_r, d) * (vbar - nu * c + 1j * qm)
        num = num + f_factor(qm, v_r, d) * (vbar + nu * c + 1j * qp)
        out.append(4 * (num / D).real)
    return np.array(out)


def coefficient(k, d, V):
    """Parts of the second-order coefficient C(k) and spin-orbit-free T."""
    v_up, v_dn, v_r = lead_speeds(k)
    vbar, nu = (v_up + v_dn) / 2, (v_up - v_dn) / 2
    kap = np.sqrt(b * V + k**2)
    f = f_factor(kap, v_r, d)
    D0 = (v_up + 1j * kap) * (v_dn + 1j * kap)
    ell = d - v_r**2 / (kap * (kap**2 + v_r**2))
    part1 = (1j * ell / D0**2).real
    part2 = -((vbar + 1j * kap) / D0**3).real
    C = 8 * nu**2 * f / kap**2 * (part1 + part2)
    T0 = 4 * f * (v_up / (v_up**2 + kap**2) + v_dn / (v_dn**2 + kap**2))
    return C, T0, f, D0, ell, part1, part2


def formula(d, V, a, bt):
    """G0, G2 in S/um^2 and the mean k^2 weighted by transmission."""
    x, wt = np.polynomial.legendre.leggauss(400)
    k, wt = k_down * (x + 1) / 2, wt * k_down / 2
    C, T0 = coefficient(k, d, V)[:2]
    G0 = quantum * np.sum(wt * k * T0) / (2 * np.pi)
    G2 = -quantum * a * bt * b**2 * np.sum(wt * k**3 * C) / (2 * np.pi)
    return G0, G2, np.sum(wt * k**3 * T0) / np.sum(wt * k * T0)


# Closed transmission against propagation, at ten times the couplings.
# The only difference should be multiple reflection, which dies with thickness.
errors = []
for d_test in (8.0, 12.0):
    T, k, wt, theta = solve(d_test, height, 10 * alpha, 10 * beta)
    Tc = closed_transmission(k, theta, d_test, height, 10 * alpha, 10 * beta)
    errors.append(np.max(np.abs(Tc / T - 1)))
assert errors[0] < 5e-4 and errors[1] < errors[0] / 50, errors

# Leading coefficient in a thick barrier at weak coupling.
weak = harmonics(14.0, height, alpha / 10, beta / 10)
G0w, G2w, _ = formula(14.0, height, alpha / 10, beta / 10)
coef_error = abs(weak["s2"] / (G2w / G0w) - 1)
assert coef_error < 2e-3, coef_error

# Sign reversal when kappa^2 falls below the product of lead speeds.
low = harmonics(50.0, 0.03, alpha / 10, beta / 10)
G0l, G2l, _ = formula(50.0, 0.03, alpha / 10, beta / 10)
assert low["s2"] * weak["s2"] < 0
assert abs(low["s2"] / (G2l / G0l) - 1) < 2e-2

# One linear coupling alone gives no anisotropy, even at tenfold strength.
only_r = harmonics(thickness, height, 10 * alpha, 0.0)
only_d = harmonics(thickness, height, 0.0, 10 * beta)
alone = max(abs(r[key]) for r in (only_r, only_d) for key in r if key != "mean")
assert alone < 1e-9, alone

# Forbidden harmonics vanish when both couplings are strong.
strong = harmonics(thickness, height, 10 * alpha, 10 * beta)
forbidden = max(abs(strong[key]) for key in ("s1", "c1", "s3", "c3", "c2", "s4"))
assert forbidden < 1e-9 and abs(strong["s2"]) > 1e-5

# Scaling with each coupling separately, and sign under reversal.
main = harmonics(thickness, height, alpha, beta)
minus = harmonics(thickness, height, alpha, -beta)
assert abs(minus["s2"] / main["s2"] + 1) < 1e-6
base = harmonics(thickness, height, 2 * alpha, 2 * beta)
dbl_a = harmonics(thickness, height, 4 * alpha, 2 * beta)
dbl_b = harmonics(thickness, height, 2 * alpha, 4 * beta)
power4 = [np.log2(abs(r["c4"] * r["mean"] / (base["c4"] * base["mean"])))
          for r in (dbl_a, dbl_b)]
assert max(abs(p - 2) for p in power4) < 0.25, power4
w_a = harmonics(thickness, height, alpha / 5, beta / 10)
w_b = harmonics(thickness, height, alpha / 10, beta / 5)
w_0 = harmonics(thickness, height, alpha / 10, beta / 10)
power2 = [np.log2(abs(r["s2"] / w_0["s2"])) for r in (w_a, w_b)]
assert max(abs(p - 1) for p in power2) < 0.01, power2

# Rashba coupling only in the quarter next to the ferromagnet.
mask = [0, 0, 0, 1]
p1 = harmonics(thickness, height, alpha / 10, beta / 10, slices=4, rashba_mask=mask)
p2 = harmonics(thickness, height, alpha / 5, beta / 10, slices=4, rashba_mask=mask)
profile_power = np.log2(abs(p2["s2"] / p1["s2"]))
assert abs(profile_power - 1) < 0.01 and abs(p1["c2"]) < 1e-3 * abs(p1["s2"])

# Worked example: formula against the full solution of the same model.
# The tolerance covers higher orders in the couplings and multiple reflection.
G0, G2, k2_mean = formula(thickness, height, alpha, beta)
ratio = G2 / G0
assert abs(main["s2"] / ratio - 1) < 0.03

# Full cubic Dresselhaus term. Without Rashba coupling its twofold part must
# start at third order in gamma, be a pure sin(2 phi), and need the sigma_z piece.
full = harmonics(thickness, height, alpha, 0.0, g=gamma)
cubic_1 = harmonics(thickness, height, 0.0, 0.0, g=gamma)
cubic_2 = harmonics(thickness, height, 0.0, 0.0, g=gamma / 2)
cubic_4 = harmonics(thickness, height, 0.0, 0.0, g=gamma / 4)
no_sz = harmonics(thickness, height, 0.0, 0.0, g=gamma, sz=0.0)
gamma_power = np.log2(abs(cubic_2["s2"] / cubic_4["s2"]))
no_sz_part = np.hypot(no_sz["s2"], no_sz["c2"])
assert abs(gamma_power - 3) < 0.05, gamma_power
assert abs(cubic_1["c2"]) < 1e-9, cubic_1["c2"]
assert no_sz_part < 1e-9, no_sz_part

# Other effects left out of the model.
drop = field_MV_cm * 0.1 * thickness
tilt_p = harmonics(thickness, height, alpha, beta, drop=drop, slices=16)
tilt_m = harmonics(thickness, height, alpha, beta, drop=-drop, slices=16)
image = e * np.log(2) / (4 * np.pi * epsilon_0 * eps_r * thickness * 1e-9)


def ratio_at(V):
    g0, g2, _ = formula(thickness, V, alpha, gamma * b * V)
    return g2 / g0


V_np = height * (1 - height / gap)
kT = k_B * temperature / e
x, wt = np.polynomial.legendre.leggauss(60)
energy, wt = 15 * kT * x, 15 * kT * wt
wt = wt / (4 * kT * np.cosh(energy / (2 * kT))**2)
pairs = np.array([formula(thickness, height - en, alpha, gamma * b * (height - en))[:2]
                  for en in energy])
G0_T, G2_T = wt @ pairs

C, T0, f0, D0, ell, part1, part2 = coefficient(0.0, thickness, height)
v_up, v_dn, v_r = lead_speeds(0.0)
kap0 = np.sqrt(b * height)
print("barrier mass = %.3f m_e, height = %.2f eV" % (mass, height))
print("barrier thickness d = %.1f nm" % thickness)
print("lead k_up, k_down, k_right = %.1f, %.1f, %.1f 1/nm" % (k_up, k_down, k_right))
print("lead masses = 1 m_e (free-electron value)")
print("alpha = %.4f eV nm, gamma = %.3f eV nm^3" % (alpha, gamma))
print("beta = gamma*kappa0^2 = %.5f eV nm" % beta)
print("b = 2 m_b/hbar^2 = %.4f 1/(eV nm^2)" % b)
print("kappa0 = %.4f 1/nm, 2*kappa0*d = %.3f" % (kap0, 2 * kap0 * thickness))
print("at k=0: v_up, v_down, v_R = %.3f, %.3f, %.3f 1/nm" % (v_up, v_dn, v_r))
print("at k=0: v_up*v_down = %.4f, kappa0^2 = %.4f 1/nm^2" % (v_up * v_dn, kap0**2))
print("at k=0: D0 = %.4f %+.4f i 1/nm^2" % (D0.real, D0.imag))
print("at k=0: ell = %.4f nm, f = %.4e 1/nm" % (ell, f0))
print("at k=0: Re[i ell/D0^2] = %.3f nm^5" % part1)
print("at k=0: -Re[(vbar+i kappa)/D0^3] = %.3f nm^5" % part2)
print("at k=0: C = %.4e nm^4, T without spin-orbit = %.4e" % (C, T0))
print("transmission-weighted mean k^2 = %.4f 1/nm^2" % k2_mean)
print("G0 formula = %.4e S/um^2" % G0)
print("resistance-area product 1/G0 = %.4e ohm um^2" % (1 / G0))
print("G2 formula = %.4e S/um^2" % G2)
print("G2/G0 formula = %.3f ppm" % (1e6 * ratio))
print("G2/G0 full solution of model = %.3f ppm" % (1e6 * main["s2"]))
print("resistance anisotropy 2*G2/G0 = %.3f ppm = %.5f percent" % (2e6 * ratio, 200 * ratio))
print("fourfold cos(4 phi) part G4/G0 = %.3e ppm" % (1e6 * main["c4"]))
print("TESTS")
print("closed T, max relative error: d=8 nm %.1e, d=12 nm %.1e" % tuple(errors))
print("coefficient relative error, d=14 nm, couplings/10: %.1e" % coef_error)
print("largest harmonic/G0, one linear coupling alone (x10): %.1e" % alone)
print("forbidden harmonics/G0, both couplings x10: %.1e" % forbidden)
print("twofold power of alpha, beta = %.4f, %.4f" % tuple(power2))
print("fourfold power of alpha, beta = %.3f, %.3f" % tuple(power4))
print("twofold power of alpha, Rashba in one quarter = %.4f" % profile_power)
print("low barrier 0.03 eV, d=50 nm, couplings/10: G2/G0 = %.4f ppm" % (1e6 * low["s2"]))
print("high barrier 0.3 eV, d=14 nm, couplings/10: G2/G0 = %.4f ppm" % (1e6 * weak["s2"]))
print("cubic Dresselhaus, alpha=0: twofold power of gamma = %.4f" % gamma_power)
print("same without sigma_z piece: twofold part/G0 = %.1e" % no_sz_part)
print("NEGLECTED EFFECTS: G2/G0 for the change named on each line")
print("full cubic Dresselhaus: %.3f ppm" % (1e6 * full["s2"]))
print("full cubic Dresselhaus, alpha=0: %.3f ppm" % (1e6 * cubic_1["s2"]))
print("field = %.2f MV/cm, potential drop = %.3f eV" % (field_MV_cm, drop))
print("tilt, higher at ferromagnet: %.3f ppm" % (1e6 * tilt_p["s2"]))
print("tilt, lower at ferromagnet: %.3f ppm" % (1e6 * tilt_m["s2"]))
print("relative permittivity = %.1f, mid-barrier image lowering = %.4f eV" % (eps_r, image))
print("barrier lowered by that amount: %.3f ppm" % (1e6 * ratio_at(height - image)))
print("two-band gap = %.1f eV, effective height = %.3f eV" % (gap, V_np))
print("two-band decay constant only, barrier mass unchanged: %.3f ppm" % (1e6 * ratio_at(V_np)))
print("temperature = %.0f K, kT = %.5f eV" % (temperature, kT))
print("thermal average: %.3f ppm, G0 changes by factor %.4f" % (1e6 * G2_T / G0_T, G0_T / G0))
print("over-barrier Boltzmann factor = %.1e" % np.exp(-height / kT))
print("finished without a failed check")
```

It prints:

```
barrier mass = 0.050 m_e, height = 0.30 eV
barrier thickness d = 8.0 nm
lead k_up, k_down, k_right = 10.0, 4.0, 12.0 1/nm
lead masses = 1 m_e (free-electron value)
alpha = 0.0050 eV nm, gamma = 0.030 eV nm^3
beta = gamma*kappa0^2 = 0.01181 eV nm
b = 2 m_b/hbar^2 = 1.3123 1/(eV nm^2)
kappa0 = 0.6275 1/nm, 2*kappa0*d = 10.039
at k=0: v_up, v_down, v_R = 0.500, 0.200, 0.600 1/nm
at k=0: v_up*v_down = 0.1000, kappa0^2 = 0.3937 1/nm^2
at k=0: D0 = -0.2937 +0.4392 i 1/nm^2
at k=0: ell = 7.2388 nm, f = 5.4722e-05 1/nm
at k=0: Re[i ell/D0^2] = -23.962 nm^5
at k=0: -Re[(vbar+i kappa)/D0^3] = -3.161 nm^5
at k=0: C = -6.7859e-04 nm^4, T without spin-orbit = 2.7096e-04
transmission-weighted mean k^2 = 0.0881 1/nm^2
G0 formula = 6.7756e-05 S/um^2
resistance-area product 1/G0 = 1.4759e+04 ohm um^2
G2 formula = 9.1669e-10 S/um^2
G2/G0 formula = 13.529 ppm
G2/G0 full solution of model = 13.529 ppm
resistance anisotropy 2*G2/G0 = 27.059 ppm = 0.00271 percent
fourfold cos(4 phi) part G4/G0 = 3.869e-06 ppm
TESTS
closed T, max relative error: d=8 nm 8.2e-05, d=12 nm 6.0e-07
coefficient relative error, d=14 nm, couplings/10: 2.4e-06
largest harmonic/G0, one linear coupling alone (x10): 2.6e-16
forbidden harmonics/G0, both couplings x10: 2.5e-16
twofold power of alpha, beta = 1.0000, 1.0000
fourfold power of alpha, beta = 2.007, 2.038
twofold power of alpha, Rashba in one quarter = 1.0000
low barrier 0.03 eV, d=50 nm, couplings/10: G2/G0 = -1.2973 ppm
high barrier 0.3 eV, d=14 nm, couplings/10: G2/G0 = 0.1565 ppm
cubic Dresselhaus, alpha=0: twofold power of gamma = 2.9995
same without sigma_z piece: twofold part/G0 = 1.8e-16
NEGLECTED EFFECTS: G2/G0 for the change named on each line
full cubic Dresselhaus: -0.200 ppm
full cubic Dresselhaus, alpha=0: -0.381 ppm
field = 0.20 MV/cm, potential drop = 0.160 eV
tilt, higher at ferromagnet: 11.389 ppm
tilt, lower at ferromagnet: 16.006 ppm
relative permittivity = 13.0, mid-barrier image lowering = 0.0096 eV
barrier lowered by that amount: 13.513 ppm
two-band gap = 1.0 eV, effective height = 0.210 eV
two-band decay constant only, barrier mass unchanged: 12.745 ppm
temperature = 77 K, kT = 0.00664 eV
thermal average: 13.517 ppm, G0 changes by factor 1.0210
over-barrier Boltzmann factor = 2.3e-20
finished without a failed check
```
